# Fringe slopes in a quantum Hall Fabry-Perot interferometer: the one-half threshold

**Q.** I measure the conductance of a quantum Hall Fabry-Perot interferometer against magnetic field $B$ and gate voltage $V$. In one device the lines of constant phase slope downwards, in another upwards. Both have the same area. What decides the direction?

**A.** The charge in the interior decides it, through its repulsion of the edge. Let us first write the phase in terms of charges.

Let the interfering edge separate integer filling $\nu$ inside from $\nu-1$ outside, and let it enclose an area $A_I$. I assume weak backscattering at both constrictions. Then the oscillating conductance at a given temperature is, to lowest order, proportional to the thermal average of $\cos\theta$, with

$$\theta=2\pi\frac{BA_I}{\Phi_0},\qquad \Phi_0=\frac he .$$

Let $\bar A(V)$ be a smooth reference area from which displacements of the edge are measured, and let $\varphi=B\bar A/\Phi_0$. I neglect any dependence of $\bar A$ on $B$, which requires a steep edge. If the edge moves outwards from $\bar A$ to $A_I$, one more Landau level is filled over the area gained. A level holds $B/\Phi_0$ electrons per unit area, so the edge gains

$$\delta n_I=\frac{B(A_I-\bar A)}{\Phi_0}\quad\Rightarrow\quad \theta=2\pi(\varphi+\delta n_I).$$

The charge $\delta n_I$ is continuous, because an open edge exchanges charge with the leads. The interior is different. Its $\nu$ filled levels hold $\nu\varphi$ electrons, and localised states add an integer $N$, negative for holes. If $\bar q(V)$ electrons would neutralise the background, the imbalance is

$$\delta n_L=N+y,\qquad y=\nu\varphi-\bar q .$$

All charges here are counted in electrons.

**Q.** How does the interior charge get into the phase?

**A.** Through the electrostatic energy, taken to second order in the imbalances:

$$E=\tfrac12K_I\,\delta n_I^2+\tfrac12K_L\,\delta n_L^2+K_{IL}\,\delta n_I\,\delta n_L .$$

Define the coupling ratio $\xi=K_{IL}/K_I$ and complete the square in $\delta n_I$:

$$E=\tfrac12K_I(\delta n_I+\xi\,\delta n_L)^2+\tfrac12E_c\,\delta n_L^2,\qquad E_c=K_L-\frac{K_{IL}^2}{K_I}.$$

Expanding the first square gives the cross term $K_I\xi=K_{IL}$ and an extra $\tfrac12K_{IL}^2\delta n_L^2/K_I$, which the definition of $E_c$ removes. Stability requires $K_I>0$ and $E_c>0$.

The lowest energy at given $N$ has $\delta n_I=-\xi\,\delta n_L$. One electron added to the interior therefore expels $\xi$ of an electron from the edge. The edge moves inwards, and the phase falls by $\xi$ turns:

$$\frac{\theta}{2\pi}=\varphi-\xi(N+\nu\varphi-\bar q).$$

**Q.** Why should anything special happen at $\xi=1/2$? The phase step just grows smoothly with $\xi$.

**A.** The step grows smoothly, but interference shows a phase only modulo one turn. Raise $\varphi$ by one at fixed gate voltage and low temperature. Between changes of $N$ the phase advances by a total of $1-\xi\nu$ turns. Meanwhile the filled levels take up $\nu$ electrons, so $\nu$ localised electrons leave, one at a time. This assumes localised states at the Fermi level, so that changing $N$ costs only the charging energy in $E$. Each departure steps the phase by $+\xi$, which cannot be told from $-(1-\xi)$.

Thermal averaging selects between these readings. Near a step the system spends a fraction $p$ of its time with one value of $N$ and $1-p$ with the next. The average is

$$p\,e^{i\theta_1}+(1-p)\,e^{i\theta_2},$$

times a common positive factor from edge fluctuations. As $p$ runs from 1 to 0, this moves along the straight chord between two points of a circle. Seen from the origin, the chord turns through the shorter arc. For $\xi<1/2$ that is $+\xi$, and for $\xi>1/2$ it is $-(1-\xi)$. The turns per flux quantum are

$$\xi<\tfrac12:\quad 1-\xi\nu+\nu\xi=1,$$
$$\xi>\tfrac12:\quad 1-\xi\nu-\nu(1-\xi)=1-\nu .$$

A direct thermal calculation at 50 mK tests this. For $\nu=1,2,3$ it gives $1,1,1$ turns at $\xi=0.45$ and $0,-1,-2$ turns at $\xi=0.55$.

**Q.** That is a low-temperature picture. Could warming the sample move the threshold?

**A.** Not in this model, if $N$ stays in thermal equilibrium. To show it, split the signal into fringe families.

At fixed $N$, the deviation $u=\delta n_I+\xi\delta n_L$ is Gaussian with variance $kT/K_I$. Its average phase factor is

$$R=\langle e^{2\pi iu}\rangle=e^{-2\pi^2kT/K_I},$$

independent of $N$. With $t=kT/E_c$ and $Z(y)=\sum_Ne^{-(N+y)^2/2t}$, the remaining average gives

$$\langle e^{i\theta}\rangle=R\,e^{2\pi i\varphi}F(y),\qquad F(y)=\frac1{Z(y)}\sum_N e^{-(N+y)^2/2t}\,e^{-2\pi i\xi(N+y)} .$$

Replacing $y$ by $y+1$ relabels $N$, so $F$ has period one and $F=\sum_mD_me^{2\pi imy}$. In $D_m=\int_0^1dy\,e^{-2\pi imy}F(y)$ insert $e^{-2\pi imN}=1$ and set $x=N+y$. Because $Z$ is periodic, the sum of unit intervals becomes one integral over the line:

$$D_m=W(m+\xi),\qquad W(s)=\int_{-\infty}^{\infty}dx\,w(x)\,e^{-2\pi isx},\qquad w(x)=\frac{e^{-x^2/2t}}{Z(x)} .$$

Hence

$$\langle e^{i\theta}\rangle=R\sum_mW(m+\xi)\,e^{2\pi i(\varphi+my)} .$$

The term $m=0$ has phase $\varphi$: it is the Aharonov-Bohm (AB) fringe. The term $m=-1$ has phase $\varphi-y=\bar q-(\nu-1)\varphi$: it is the Coulomb-dominated (CD) fringe. Since $w$ is even, $W$ is even, and $W(\tfrac12)=W(-\tfrac12)$. The two weights are therefore equal at $\xi=1/2$ for every temperature.

**Q.** Equality at one half does not prove which fringe wins on either side, or that no third one does.

**A.** For that we need $W$ itself, and a contour integral supplies it. Cancelling $e^{-x^2/2t}$ in $w$ gives

$$\frac1{w(x)}=\sum_Nq^{N^2}e^{-Nx/t},\qquad q=e^{-1/2t}.$$

This has the imaginary period $2\pi it$. Moving the integration line up by that period multiplies the integral by $e^{4\pi^2ts}$, since $e^{-2\pi is(2\pi it)}=e^{4\pi^2ts}$. The end pieces vanish when placed at large integer real part, where $w$ falls as a Gaussian. Therefore

$$(1-e^{4\pi^2ts})\,W(s)=2\pi i\sum(\text{residues between the lines}).$$

The Jacobi triple product writes the sum as

$$\frac1w=\prod_{k\ge1}(1-q^{2k})(1+q^{2k-1}e^{-x/t})(1+q^{2k-1}e^{x/t}).$$

Its zeros between the lines are simple and lie at $x_j=j+\tfrac12+i\pi t$, for all integers $j$. Let $r_j$ be the residue of $w$ there. From $w(x+1)=e^{-(2x+1)/2t}w(x)$,

$$r_{j+1}=e^{-(2j+2+2\pi it)/2t}\,r_j=-e^{-(j+1)/t}\,r_j\quad\Rightarrow\quad r_j=(-1)^jq^{j(j+1)}r_0 .$$

At each pole, $e^{-2\pi isx_j}=e^{2\pi^2ts}e^{-i(2j+1)\pi s}$. On the left, $1-e^{4\pi^2ts}=-2e^{2\pi^2ts}\sinh(2\pi^2ts)$, so the factor $e^{2\pi^2ts}$ cancels. The terms $j$ and $-1-j$ have opposite signs and equal powers of $q$, so they pair into sines:

$$W(s)=c\,\frac{S(s)}{\sinh(2\pi^2ts)},\qquad S(s)=\sum_{j\ge0}(-1)^jq^{j(j+1)}\sin[(2j+1)\pi s].$$

The constant $c$ follows from $W(0)=\int w\,dx=1$. In terms of the Jacobi theta function, $S$ is proportional to $\theta_1(\pi s,q)$, and the normalised result is

$$W(s)=\frac{2\pi t\,\theta_1(\pi s,q)}{\theta_1'(0,q)\,\sinh(2\pi^2ts)} .$$

Each sine changes sign when $s$ shifts by one, so $|S(m+\xi)|=|S(\xi)|$. Moreover $S(\xi)\neq0$ for $0<\xi<1$, because $S$ is proportional to $\sin(\pi s)\prod_k(1-2q^{2k}\cos2\pi s+q^{4k})$, whose factors are all positive there. So

$$\left|\frac{D_m}{D_0}\right|=\frac{\sinh(2\pi^2t\xi)}{\sinh(2\pi^2t|m+\xi|)},\qquad \frac{\text{CD}}{\text{AB}}=\frac{\sinh(2\pi^2t\xi)}{\sinh[2\pi^2t(1-\xi)]} .$$

The strongest term has the smallest $|m+\xi|$: $m=0$ below one half, $m=-1$ above it. Direct thermal sums test the weights, and place the equality at $\xi=0.500000$ at both 50 and 150 mK.

There are two useful limits. As $t\to0$, the ratio tends to $\xi/(1-\xi)$, so both families keep a nonzero weight at low temperature, though one of them is weak when $\xi$ is close to 0 or 1. When $2\pi^2t\xi$ and $2\pi^2t(1-\xi)$ are both large, it approaches $e^{2\pi^2t(2\xi-1)}$, and one family dominates strongly once $2\pi^2t|2\xi-1|$ is large too.

**Q.** So where does the slope reversal come from?

**A.** From the sign of the field term in the CD phase. For small changes write

$$\delta\varphi=\frac{\delta B}{B_1}+\alpha\,\delta V,\qquad \delta\bar q=\gamma\,\delta V,\qquad B_1=\frac{\Phi_0}{\bar A}.$$

I take positive $V$ to enlarge the area, so $\alpha>0$. Constant AB phase means $\delta\varphi=0$, which gives

$$\left.\frac{dB}{dV}\right|_{AB}=-B_1\alpha .$$

Constant CD phase means $\gamma\,\delta V-(\nu-1)(\delta B/B_1+\alpha\,\delta V)=0$. For $\nu\ge2$,

$$\left.\frac{dB}{dV}\right|_{CD}=B_1\left(\frac{\gamma}{\nu-1}-\alpha\right).$$

This is positive if $\gamma>(\nu-1)\alpha$. To see when that holds, let the background density be $n(V)$, so $\bar q=n\bar A$. Its change has two parts: $n\,\delta\bar A$ from area and $\bar A\,\delta n$ from density. If the density matches the filling, $n=\nu B/\Phi_0$, the first is $\nu\alpha\,\delta V$. Call the second $\beta\,\delta V$. Then $\gamma=\nu\alpha+\beta$ and

$$\left.\frac{dB}{dV}\right|_{CD}=\frac{B_1(\alpha+\beta)}{\nu-1},$$

positive for $\beta\ge0$. The gate still advances the phase in both regimes. The field advances it in one and sets it back in the other, because each flux quantum brings in $\nu$ electrons that must be compensated.

For $\nu=1$ there is no such reversal. The CD phase is then $\bar q$ alone, so the fringes do not depend on field: they are vertical when $B$ is plotted against $V$.

**Q.** Near the threshold, should I see the lines rotate?

**A.** No. The two slopes do not contain $\xi$; only the weights do. One family fades as the other grows. At $\xi=1/2$ there are also lines without oscillation, at half-integer $y$. There $x=N+y$ is half-integer, and the equally likely values $x$ and $-x$ contribute $e^{-i\pi x}+e^{i\pi x}=2\cos\pi x=0$.

A short segment between two jumps is a poor guide to the regime. At fixed $N$ the phase is $\varphi(1-\xi\nu)+\xi\bar q$ plus a constant, and its field derivative changes sign at $\xi=1/\nu$. That coincides with the threshold only for $\nu=2$. For $\nu=3$ and $\xi=0.40$, the segments run at $1-1.2=-0.2$ turns per flux quantum. Yet the strongest fringe of the calculated map still has the AB slope, $-0.414$ mT/mV with the parameters used below.

**Q.** What in the device sets $\xi$?

**A.** Three capacitances, the edge velocity and the perimeter. Let $C_I$ and $C_L$ connect edge and interior to the gates, and let $C_m$ connect them to each other. Fully transmitted outer edges are absorbed into these values. The electrostatic stiffness is $e^2$ times the inverse of

$$\begin{pmatrix}C_I+C_m&-C_m\\-C_m&C_L+C_m\end{pmatrix},\qquad D=C_IC_L+C_m(C_I+C_L),$$

where $D$ is the determinant. An edge of perimeter $L$ and velocity $v$ has level spacing $hv/L$, so $n$ added electrons cost $\tfrac12(hv/L)n^2$. Here $v$ is the single-particle velocity set by the confinement; a velocity that already includes the Coulomb energy of the edge would count that energy twice. Thus

$$K_I=\frac{e^2(C_L+C_m)}D+\frac{hv}L,\quad K_L=\frac{e^2(C_I+C_m)}D,\quad K_{IL}=\frac{e^2C_m}D .$$

For $C_L>0$ this gives $\xi<1$. The AB condition $2K_{IL}<K_I$, multiplied by $D/e^2$, becomes

$$C_m<C_L+\frac{hv}{L}\frac D{e^2} .$$

Without the velocity term, $\xi=C_m/(C_m+C_L)$: the interior must couple to the gates more strongly than to the edge. A nearby screening layer helps mainly by raising $C_L$; any reduction of $C_m$ works in the same direction.

**Q.** Can you put numbers on two such devices?

**A.** I choose round model parameters to show both regimes, not to describe a measured device; $C_m$ in particular is large for this size; with $C_m=0.5$ fF and the other values unchanged, the bare device below would have $\xi=0.46$, on the AB side. They are $\bar A=1$ µm², $B=4$ T, $\nu=2$, $T=50$ mK, $C_I=0.4$ fF, $C_m=2$ fF, $v=5\times10^4$ m/s and $L=4$ µm. Then $kT=4.31$ µeV, $hv/L=51.7$ µeV, and $e^2/(1\ \text{fF})=160.2$ µeV.

In the bare device $C_L=0.4$ fF, so $D=0.16+1.60=1.76$ fF². This gives

$$K_I=160.2\times\frac{2.4}{1.76}+51.7=270\ \text{µeV},\qquad K_{IL}=160.2\times\frac{2}{1.76}=182\ \text{µeV}.$$

Thus $\xi=0.674$. With $K_L=218.5$ µeV, $E_c=218.5-0.674\times182.1=95.8$ µeV and $t=0.045$. The exponent scale is $2\pi^2t=0.888$, so

$$\frac{\text{CD}}{\text{AB}}=\frac{\sinh(0.598)}{\sinh(0.290)}\approx2.16 .$$

The weights, including $R=0.730$, are 0.600 for CD and 0.278 for AB.

For the screened device I change only $C_L$, to 4 fF, which gives $D=1.6+8.8=10.4$ fF². Now $K_I=144$ µeV and $K_{IL}=30.8$ µeV, so $\xi=0.214$. The AB weight is 0.485, the CD weight 0.069.

With $\alpha=0.10$ and $\beta=0.05$ per mV, and $B_1=4.136$ mT, the slopes are

$$\text{AB: }-4.136\times0.10=-0.414\ \text{mT/mV},\qquad \text{CD: }+4.136\times0.15=+0.620\ \text{mT/mV}.$$

Fourier transforms of the calculated field-gate maps test these values: the strongest fringe has the CD slope in the bare device and the AB slope in the screened one.

For $\nu=2$ and a reference area independent of field, both families have the field period 4.136 mT, so the period in a field sweep cannot separate them. In a real device the area may shrink as the field rises, and the two periods then differ from this value and from each other. The gate periods differ, 10.0 mV for AB and 6.67 mV for CD, and the sign of the slope separates them directly.

The crossover lies at $C_L=0.98$ fF, well below $C_m=2$ fF, because the edge-velocity term helps the AB side. Warming the bare device from 25 to 100 mK raises CD/AB from 2.09 to 2.46, while the CD weight itself falls from 0.71 to 0.42. The numerical output lists the remaining values.

**Q.** When should I distrust this explanation?

**A.** When one of its assumptions fails. If the constrictions are nearly closed, the edge charge is no longer continuous and multiple reflections matter. If localised electrons cannot move during the measurement, $N$ is not thermally averaged, and you follow the fixed-$N$ segments instead. The same happens in equilibrium when the Fermi level lies in a clean gap $\Delta\gg E_c$, which the energy $E$ leaves out. $N$ then stays fixed over about $\Delta/(\nu E_c)$ flux quanta, roughly 36 and 114 for the two devices with the GaAs cyclotron gap of 6.9 meV at 4 T. In that window the field period is $B_1/|1-\xi\nu|$, 11.9 and 7.2 mT here, and the slope changes sign at $\xi=1/\nu$, not at $1/2$. If the edge is soft, the reference area shrinks as the field rises, which changes the field periods and the slopes. If the interior is not at integer filling, the count of $\nu$ electrons per flux quantum needs revision. If an outer edge interferes while an inner edge is closed, the inner edge carries its own discrete charge, which varies as an integer minus $\varphi$. Strong coupling to it gives two turns per flux quantum, a fringe outside the two families above. Finally, the weights include thermal charge fluctuations but no other dephasing and no finite bias, so they are not predictions of the full measured visibility. The factor that turns a weight into a conductance also varies with temperature, so compare the two families at one temperature. $R$ alone overstates the thermal loss: for free electrons, with $K_I=hv/L$ and $x=2\pi^2kT/K_I$, the oscillation is damped by $x/\sinh x$, which is 0.66 at 50 mK for 51.7 µeV, while $R=e^{-x}=0.19$.

## Numbers as computed

```
area = 1.00 um^2, field = 4.00 T, filling nu = 2
temperature = 50 mK, kT = 4.309 micro-eV
electron density = 1.934 x 10^15 m^-2
edge velocity = 50000 m/s, perimeter = 4.0 um
edge velocity stiffness h v/L = 51.70 micro-eV
C_edge = 0.40 fF, C_mutual = 2.00 fF
e^2/(1 fF) = 160.22 micro-eV
alpha = 0.100 per mV, beta = 0.050 per mV
area growth = 1.034e-04 um^2 per mV
bare: C_bulk = 0.40 fF, xi = 0.6739
  K_I, K_L, K_IL = 270.17, 218.48, 182.07 micro-eV
  E_c = 95.79 micro-eV, t = kT/E_c = 0.0450
  edge damping factor = 0.7299
  AB weight = 0.2777, CD weight = 0.6004, CD/AB = 2.1616
  slope of strongest fringe in map = +0.6204 mT/mV
screened: C_bulk = 4.00 fF, xi = 0.2138
  K_I, K_L, K_IL = 144.13, 36.97, 30.81 micro-eV
  E_c = 30.39 micro-eV, t = kT/E_c = 0.1418
  edge damping factor = 0.5543
  AB weight = 0.4848, CD weight = 0.0690, CD/AB = 0.1423
  slope of strongest fringe in map = -0.4136 mT/mV
crossover C_bulk = 0.9817 fF
equal-weight xi at 50 mK, 150 mK = 0.500000, 0.500000
bare device, CD/AB as T -> 0 = 2.0664
bare device, 25 mK: AB, CD = 0.3397, 0.7101; CD/AB = 2.0900
bare device, 100 mK: AB, CD = 0.1712, 0.4205; CD/AB = 2.4565
AB periods: field 4.1357 mT, gate 10.000 mV
CD periods, nu = 2: field 4.1357 mT, gate 6.667 mV
CD field period, nu = 3: 2.0678 mT
CD slope, nu = 3: +0.3102 mT/mV
turns per flux quantum, xi = 0.45, nu = 1, 2, 3: 1, 1, 1
turns per flux quantum, xi = 0.55, nu = 1, 2, 3: 0, -1, -2
nu = 3, xi = 0.40: segment rate = -0.2000 turns per quantum
nu = 3, xi = 0.40: fringe slope = -0.4136 mT/mV
```
